# Why thinner copper lines void sooner when only the cap interface conducts: test program

```python
"""Electromigration voids in a copper line whose atoms move only under the cap.

Result under test: void-edge speed V = (delta/h) D F/(k T), hence the time to
grow a full-height void of length Lc is t = h Lc k T/(delta D F).
h, w: line height and width; delta, D: thickness and diffusivity of the mobile
interface layer; F = Z e rho j: force on an atom; T: temperature.
Back stress uses atomic volume Omega and line modulus B. SI units inside.
Every line is taken to be free of stress when the current is switched on;
initial thermal tension would enlarge the voids and shorten the times.
A full-height void cuts the copper, so the current is taken to pass it through
a conducting liner, whose extra heating is left out.
All material parameters are round, rough values for capped damascene copper.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq

nm, um, year = 1e-9, 1e-6, const.Julian_year
T = 378.15
kT = const.k * T
width, delta, Lc = 100 * nm, 0.5 * nm, 100 * nm
D0, Ea = 1e-5, 0.95
Z, rho, j0 = 1.0, 4e-8, 1.5e10
Omega, B = 1.18e-29, 1e10
gamma, sigma_crit = 1.7, 40e6
heights = [200 * nm, 100 * nm, 50 * nm]
long_line, short_line, immortal_line = 100 * um, 20 * um, 10 * um


def arrhenius(prefactor, energy_eV, temperature):
    return prefactor * np.exp(-energy_eV * const.e / (const.k * temperature))


D = arrhenius(D0, Ea, T)
force = Z * const.e * rho * j0
u = D * force / kT


def simple_time(h, j=j0):
    return h * Lc * kT / (delta * D * Z * const.e * rho * j)


def respond(rates, modes, start, source, t):
    """Solve y' = -A y + source, with A given by its eigenpairs."""
    active = rates * t > 1e-9
    safe = np.where(active, rates, 1.0)
    gain = np.where(active, -np.expm1(-rates * t) / safe, t)
    return modes @ (np.exp(-rates * t) * (modes.T @ start)
                    + gain * (modes.T @ source))


# Hopping: mean drift and diffusivity from the probability distribution.
def hop_moments(bias, duration=2.0, reach=30):
    sites = np.arange(-reach, reach + 1)
    n = len(sites)
    gen = np.zeros((n, n))
    for i in range(n):
        for step, rate in ((1, np.exp(bias / 2)), (-1, np.exp(-bias / 2))):
            if 0 <= i + step < n:
                gen[i + step, i] += rate
                gen[i, i] -= rate
    prob = expm(gen * duration)[:, reach]
    mean = prob @ sites
    return mean / duration, (prob @ sites**2 - mean**2) / (2 * duration)


bias = 0.02
hop_speed = hop_moments(bias)[0]
hop_D = hop_moments(0.0)[1]
assert abs(hop_speed / (hop_D * bias) - 1) < 1e-4


# Stress in the line: volume balance in each cell, flow in the mobile layer.
def stress_model(h, length, void, j=j0, gb_spacing=np.inf, cells=400):
    dx = length / cells
    mobile_area = width * delta + width * h * delta / gb_spacing
    flow = mobile_area * D / kT
    capacity = width * h * dx / B
    link = flow * Omega / (dx * capacity)
    diagonal = np.full(cells, 2.0)
    diagonal[0] = 3.0 if void else 1.0
    diagonal[-1] = 1.0
    rates, modes = eigh_tridiagonal(diagonal, -np.ones(cells - 1))
    source = np.zeros(cells)
    drive = flow * Z * const.e * rho * j / capacity
    source[-1] = -drive
    if not void:
        source[0] = drive
    return np.maximum(rates, 0) * link, modes, source, dx


def void_length(model, t, start=None):
    rates, modes, source, dx = model
    start = np.zeros(len(source)) if start is None else start
    return -np.sum(respond(rates, modes, start, source, t)) * dx / B


def growth_time(h, length, start=None, **options):
    model = stress_model(h, length, True, **options)
    return brentq(lambda t: void_length(model, t, start) - Lc,
                  0.0, 20 * simple_time(h))


def saturation(length):
    return force * length**2 / (2 * Omega * B)


def series_length(h, length, t):
    kappa = delta * D * B * Omega / (h * kT)
    n = np.arange(400)
    odd = 2 * n + 1
    terms = (-1.0)**n / odd**3 * np.exp(
        -(odd * np.pi / 2)**2 * kappa * t / length**2)
    return saturation(length) * (1 - 32 / np.pi**3 * terms.sum())


grow_long = [growth_time(h, long_line) for h in heights]
grow_short = [growth_time(h, short_line) for h in heights]
for h, t_long, t_short in zip(heights, grow_long, grow_short):
    assert abs(t_long / simple_time(h) - 1) < 1e-3
    assert abs(series_length(h, short_line, t_short) / Lc - 1) < 1e-3
    assert abs(t_short / grow_short[0] * heights[0] / h - 1) < 1e-6
assert grow_short[0] > 1.1 * grow_long[0]
final_void = void_length(stress_model(heights[1], immortal_line, True),
                         1000 * simple_time(heights[1]))
assert abs(final_void / saturation(immortal_line) - 1) < 1e-6
assert final_void < Lc < saturation(short_line)
length_limit = np.sqrt(2 * Omega * B * Lc / force)


# Tension builds at the closed cathode, then a void opens and relaxes it.
def nucleation_and_total(h):
    rates, modes, source, dx = stress_model(h, long_line, False)
    zero = np.zeros(len(source))

    def end_stress(t):
        first = respond(rates, modes, zero, source, t)[0]
        return first + force * dx / (2 * Omega)

    t_nuc = brentq(lambda t: end_stress(t) - sigma_crit,
                   0.0, 5 * simple_time(h))
    start = respond(rates, modes, zero, source, t_nuc)
    return t_nuc, t_nuc + growth_time(h, long_line, start=start)


nucleated = [nucleation_and_total(h) for h in heights]
for h, (t_nuc, total) in zip(heights, nucleated):
    kappa = delta * D * B * Omega / (h * kT)
    formula = np.pi / (4 * kappa) * (sigma_crit * Omega / force)**2
    assert abs(t_nuc / formula - 1) < 0.01
    assert abs(total / nucleated[0][1] * heights[0] / h - 1) < 1e-6

# Same current in every line: the current density rises as the line thins.
current = j0 * width * heights[1]
fixed_current = [growth_time(h, long_line, j=current / (width * h))
                 for h in heights]
power = np.log(fixed_current[0] / fixed_current[2]) / np.log(
    heights[0] / heights[2])
assert abs(power - 2) < 0.01


# Void face: capillarity moves copper up the face to the interface.
# The equation holds for small slopes. The face with slow surface transport gets
# steeper than that, so its tip time ratio only illustrates the trend.
def face_model(h, surface_ratio, cells=100):
    dz = h / cells
    diagonal = np.full(cells, 2.0)
    diagonal[[0, -1]] = 1.0
    curvature, modes = eigh_tridiagonal(diagonal, -np.ones(cells - 1))
    coefficient = surface_ratio * delta * D * gamma * Omega / kT
    rates = coefficient * (np.maximum(curvature, 0) / dz**2)**2
    source = np.zeros(cells)
    source[-1] = delta * u / dz
    return rates, modes, source


def face_time(h, surface_ratio, cell):
    rates, modes, source = face_model(h, surface_ratio)
    zero = np.zeros(len(source))
    return brentq(lambda t: respond(rates, modes, zero, source, t)[cell] - Lc,
                  0.0, 5 * simple_time(h))


bows, bottom_times = [], []
for h in heights:
    rates, modes, source = face_model(h, 1.0)
    face = respond(rates, modes, np.zeros(len(source)), source, simple_time(h))
    bow = face[-1] - face[0]
    bow_formula = force * h**3 / (24 * gamma * Omega)
    assert abs(bow / bow_formula - 1) < 0.01
    t_bottom = face_time(h, 1.0, 0)
    delayed = simple_time(h) * (1 + 7 * bow_formula / (15 * Lc))
    assert abs(t_bottom / delayed - 1) < 1e-3
    bows.append(bow)
    bottom_times.append(t_bottom)
slow_ratio = face_time(heights[0], 1e-3, -1) / face_time(heights[1], 1e-3, -1)
assert slow_ratio < 1.3

# Other paths for copper.
gb_spacing = 100 * nm
gb_times = [growth_time(h, long_line, gb_spacing=gb_spacing) for h in heights]
gb_ratio = gb_times[0] / gb_times[2]
gb_expected = (1 / heights[2] + 1 / gb_spacing) / (
    1 / heights[0] + 1 / gb_spacing)
assert abs(gb_ratio / gb_expected - 1) < 1e-3
E_liner, D0_lattice, E_lattice = 1.2, 2e-5, 2.1
liner_share = ((2 * heights[0] + width) / width
               * arrhenius(D0, E_liner, T) / D)
lattice_share = heights[0] * arrhenius(D0_lattice, E_lattice, T) / (delta * D)

# Resistivity of a film with diffuse surfaces, by quadrature.
# A mean free path of 30 nm belongs to copper of about 2.2 uOhm cm in bulk. A bulk
# value of 4.0 uOhm cm would give about 16 nm and a 200/50 nm time ratio near 4.4.
mean_free_path = 30 * nm


def film_resistivity_factor(h):
    k = h / mean_free_path
    integral = quad(lambda s: (s**-3 - s**-5) * -np.expm1(-k * s),
                    1, np.inf)[0]
    return 1 / (1 - 1.5 / k * integral)


film = [film_resistivity_factor(h) for h in heights]

# Heating when all lines of a dense array carry the full current density.
pitch, dielectric_height, k_dielectric = 200 * nm, 1 * um, 0.3
heating = [j0**2 * rho * width * h * dielectric_height
           / (pitch * k_dielectric) for h in heights]
speedup = [arrhenius(D0, Ea, T + dT) / D * T / (T + dT) for dT in heating]
heated_ratio = (simple_time(heights[0]) / speedup[0]) / (
    simple_time(heights[2]) / speedup[2])

print(f"Temperature {T:.2f} K; kT {kT/const.e:.5f} eV")
print(f"Current density {j0/1e10:.2f} MA/cm2; resistivity {rho*1e8:.1f} uOhm cm")
print(f"Effective charge number Z* {Z:.1f}; line width {width/nm:.0f} nm")
print(f"Layer thickness {delta/nm:.1f} nm; critical void {Lc/nm:.0f} nm")
print(f"Interface D0 {D0*1e4:.2f} cm2/s; activation energy {Ea:.2f} eV")
print(f"Interface diffusivity D {D*1e4:.3e} cm2/s")
print(f"Atomic volume {Omega*1e27:.4f} nm3; line modulus {B/1e9:.0f} GPa")
print(f"Force on an atom {force/const.e*nm:.3e} eV/nm")
hop = (np.sqrt(2) * Omega)**(1 / 3)
print(f"Hop length {hop/nm:.3f} nm; work per hop / kT {force*hop/kT:.2e}")
print(f"Hop test: speed/(D*bias) {hop_speed/(hop_D*bias):.6f}")
print(f"Atom drift speed in the layer {u*year/nm:.1f} nm/year, any height")
for i, h in enumerate(heights):
    print(f"Height {h/nm:.0f} nm: edge speed {delta*u/h*year/nm:.3f} nm/year")
    print(f"  growth time, formula {simple_time(h)/year:.3f} years")
    print(f"  growth time, 100 um line {grow_long[i]/year:.3f} years")
    print(f"  growth time, 20 um line {grow_short[i]/year:.3f} years")
    print(f"  nucleation {nucleated[i][0]/year:.3f} years; "
          f"nucleation+growth {nucleated[i][1]/year:.3f} years")
    print(f"  growth at fixed current {fixed_current[i]/year:.3f} years")
    print(f"  face bow {bows[i]/nm:.4f} nm; "
          f"bottom arrives {bottom_times[i]/year:.3f} years")
    print(f"  film resistivity factor {film[i]:.3f}; "
          f"heating {heating[i]:.2f} K; speed factor {speedup[i]:.3f}")
print(f"Critical stress {sigma_crit/1e6:.0f} MPa; surface energy {gamma:.1f} J/m2")
print(f"Fixed current {current*1e3:.3f} mA; power of h {power:.4f}")
print(f"Saturated void, 100 um line {saturation(long_line)/nm:.0f} nm")
print(f"Saturated void, 20 um line {saturation(short_line)/nm:.1f} nm")
print(f"Saturated void, 10 um line {final_void/nm:.1f} nm")
print(f"Line length below which void stays subcritical, stress-free start: {length_limit/um:.2f} um")
print(f"Slow face (1/1000): tip time ratio 200/100 nm {slow_ratio:.3f}")
print(f"Growth time ratio 200/50 nm, interface only {grow_long[0]/grow_long[2]:.3f}")
print(f"  with grain boundaries {gb_spacing/nm:.0f} nm apart {gb_ratio:.3f}")
print(f"  with array heating {heated_ratio:.3f}")
print(f"  with film resistivity, Z* fixed "
      f"{grow_long[0]/grow_long[2]*film[2]/film[0]:.3f}")
print(f"Liner energy {E_liner:.1f} eV; liner/cap flow at 200 nm {liner_share:.2e}")
print(f"Lattice D0 {D0_lattice*1e4:.1f} cm2/s; energy {E_lattice:.1f} eV")
print(f"Lattice/cap flow at 200 nm {lattice_share:.2e}")
print(f"Electron mean free path {mean_free_path/nm:.0f} nm")
print(f"Array pitch {pitch/nm:.0f} nm; dielectric {dielectric_height/um:.1f} um, "
      f"{k_dielectric:.1f} W/(m K)")
print("PASS")
```

Running it gives:

```
Temperature 378.15 K; kT 0.03259 eV
Current density 1.50 MA/cm2; resistivity 4.0 uOhm cm
Effective charge number Z* 1.0; line width 100 nm
Layer thickness 0.5 nm; critical void 100 nm
Interface D0 0.10 cm2/s; activation energy 0.95 eV
Interface diffusivity D 2.182e-14 cm2/s
Atomic volume 0.0118 nm3; line modulus 10 GPa
Force on an atom 6.000e-07 eV/nm
Hop length 0.256 nm; work per hop / kT 4.71e-06
Hop test: speed/(D*bias) 1.000017
Atom drift speed in the layer 1268.0 nm/year, any height
Height 200 nm: edge speed 3.170 nm/year
  growth time, formula 31.545 years
  growth time, 100 um line 31.545 years
  growth time, 20 um line 40.944 years
  nucleation 4.864 years; nucleation+growth 32.385 years
  growth at fixed current 63.090 years
  face bow 1.5972 nm; bottom arrives 31.780 years
  film resistivity factor 1.060; heating 3.00 K; speed factor 1.248
Height 100 nm: edge speed 6.340 nm/year
  growth time, formula 15.772 years
  growth time, 100 um line 15.772 years
  growth time, 20 um line 20.472 years
  nucleation 2.432 years; nucleation+growth 16.192 years
  growth at fixed current 15.772 years
  face bow 0.1997 nm; bottom arrives 15.787 years
  film resistivity factor 1.126; heating 1.50 K; speed factor 1.118
Height 50 nm: edge speed 12.680 nm/year
  growth time, formula 7.886 years
  growth time, 100 um line 7.886 years
  growth time, 20 um line 10.236 years
  nucleation 1.216 years; nucleation+growth 8.096 years
  growth at fixed current 3.943 years
  face bow 0.0250 nm; bottom arrives 7.887 years
  film resistivity factor 1.269; heating 0.75 K; speed factor 1.057
Critical stress 40 MPa; surface energy 1.7 J/m2
Fixed current 0.150 mA; power of h 2.0000
Saturated void, 100 um line 4073 nm
Saturated void, 20 um line 162.9 nm
Saturated void, 10 um line 40.7 nm
Line length below which void stays subcritical, stress-free start: 15.67 um
Slow face (1/1000): tip time ratio 200/100 nm 1.015
Growth time ratio 200/50 nm, interface only 4.000
  with grain boundaries 100 nm apart 2.000
  with array heating 3.389
  with film resistivity, Z* fixed 4.792
Liner energy 1.2 eV; liner/cap flow at 200 nm 2.33e-03
Lattice D0 0.2 cm2/s; energy 2.1 eV
Lattice/cap flow at 200 nm 3.77e-13
Electron mean free path 30 nm
Array pitch 200 nm; dielectric 1.0 um, 0.3 W/(m K)
PASS
```
